# Spin-flip Bethe-Salpeter equation for minimal-basis H2 compared with full CI

## The problem

Take H$_2$ with clamped nuclei a distance $R$ apart and one real $1s$ function per atom (STO-3G), called $A$ and $B$, with overlap $S$. Energies are in hartree (Ha), lengths in bohr, and $(pq|rs)=\iint p(1)q(1)\,r_{12}^{-1}\,r(2)s(2)$. Inversion symmetry fixes the orbitals, $g,u=(A\pm B)/\sqrt{2(1\pm S)}$. The reference is the Hartree-Fock (HF) determinant with $M_S=1$, $\Phi_T=a^\dagger_{g\alpha}a^\dagger_{u\alpha}|0\rangle$, of energy $E_T$.

The static Bethe-Salpeter equation (BSE) acts on pairs $(i,a)$ of a filled and an empty spin orbital, with blocks

$$A_{ia,jb}=\delta_{ij}\delta_{ab}(\epsilon_a-\epsilon_i)+(ia|jb)-W_{ij,ab},\qquad B_{ia,jb}=(ia|bj)-W_{ib,aj}.$$

Each orbital product includes the sum over spin, $\epsilon_p$ are linearized $G_0W_0$ energies on top of HF, and $W_{pq,rs}=(pq|rs)+W^c_{pq,rs}(0)$ is the direct-RPA screened interaction at zero frequency. In spin-flip BSE (SF-BSE) $i,j$ are $\alpha$ and $a,b$ are $\beta$ orbitals, and a root $\Omega$ is read as a state energy $E_T+\Omega$.

(a) Find all SF-BSE roots and their spin. (b) Follow them to $R\to\infty$. (c) Compare with full configuration interaction (FCI) in the same basis and with BSE from the closed-shell reference. (d) What survives in a larger basis?

## First estimate by scaling

Two filled $\alpha$ and two empty $\beta$ orbitals give four flips, hence four roots with $M_S=0$.

At large $R$ use orbitals $a,b$ centred on the atoms. $\Phi_T$ has one up spin on each atom. A flip that leaves the electron on its atom gives two neutral atoms again, at no cost to zeroth order in the overlap. A flip that also moves it gives H$^+$H$^-$, which costs the on-site repulsion $U$ and gains the attraction $1/R$ of the ions. Two roots should lie near $0$ and two near $U-1/R$. One neutral root is the $M_S=0$ triplet and should vanish by spin symmetry. The neutral singlet mixes with the ionic states through a hopping $t$ proportional to the overlap. The combinations $(|a\bar b|+|b\bar a|)/\sqrt2$ and $(|a\bar a|+|b\bar b|)/\sqrt2$ are connected by four hops, each of weight $\tfrac12$, so their coupling has size $2t$, and second-order perturbation theory gives

$$\Omega_X\approx-\frac{4t^2}{U-1/R},\qquad \Omega_T=0,\qquad \Omega_B\approx\Omega_D\approx U-\frac1R .$$

Here $X$ is the ground state, $B$ the ungerade singlet and $D$ the second gerade singlet.

At short $R$ the $g$–$u$ splitting dominates. The flip $u\alpha\to g\beta$ produces $g^2$ and the flip $g\alpha\to u\beta$ produces $u^2$. Call their separation $2\Delta$ and their coupling $K=(gu|gu)$. The small parameter is $K/\Delta$: the ground state should lie $K^2/2\Delta$ below the closed-shell HF energy and carry a $u^2$ weight $K^2/4\Delta^2$, and the regimes should meet where $\Delta\approx K$.

The departure of BSE from a bare-interaction theory scales as $W^c\sim-\sum(pq|ia)(ia|rs)/(\epsilon_a-\epsilon_i)$, summed over the pairs that can be polarized, so it vanishes identically when no such pair exists; otherwise its size depends on the gaps and the integrals, not on the count of pairs alone.

## Exact solution

### Screening and self-energy

The Coulomb interaction couples to the density, and the product of an $\alpha$ and a $\beta$ spin orbital vanishes on summing over spin, so the pairs $I=(i,a)$ that screen have equal spin. Let $d$ be the diagonal matrix of their HF gaps and $V_{IJ}=(I|J)$. At imaginary frequency $\chi_0=-2d/(d^2+\nu^2)$, and the RPA Dyson equation $\chi^{-1}=\chi_0^{-1}-V$ becomes, after factoring $d^{-1/2}$ out on both sides,

$$\chi(i\nu)=-2\,d^{1/2}\left[d^2+2d^{1/2}Vd^{1/2}+\nu^2\right]^{-1}d^{1/2}.$$

With eigenvalues $\omega_n^2$ and eigenvectors $z_n$ of $d^2+2d^{1/2}Vd^{1/2}$, and $M_{pq,n}=\sum_I(pq|I)\,d_I^{1/2}z_{I,n}/\sqrt{\omega_n}$,

$$W^c_{pq,rs}(i\nu)=\sum_{IJ}(pq|I)\chi_{IJ}(J|rs)=-\sum_n\frac{2\omega_nM_{pq,n}M_{rs,n}}{\omega_n^2+\nu^2}.$$

For real $\omega$ in the gap the $GW$ correlation self-energy is $\Sigma^c_p(\omega)=-\frac1\pi\int_0^\infty d\nu\sum_m\frac{x_m}{x_m^2+\nu^2}W^c_{pm,pm}(i\nu)$, with $x_m=\omega-\epsilon_m$ and $m$ of the same spin as $p$. Partial fractions give $\int_0^\infty d\nu/[(x^2+\nu^2)(\omega_n^2+\nu^2)]=\pi/[2|x|\omega_n(|x|+\omega_n)]$, so each term equals $\mathrm{sgn}(x_m)M^2/(|x_m|+\omega_n)$. Since $x_m>0$ for filled and $x_m<0$ for empty $m$,

$$\Sigma^c_p(\omega)=\sum_{m,n}\frac{M_{pm,n}^2}{\omega-\epsilon_m\pm\omega_n}\quad(+\ \text{filled},\ -\ \text{empty}),$$

which is continued to other $\omega$ as it stands. Linearization means $\epsilon_p=\epsilon_p^{\rm HF}+Z_p\Sigma^c_p(\epsilon_p^{\rm HF})$ with $Z_p=1/(1-\partial_\omega\Sigma^c_p)$.

In the minimal basis $\Phi_T$ fills both $\alpha$ orbitals and no $\beta$ orbital. There is no pair $I$. Hence $W^c=0$ at every frequency, $\Sigma^c=0$, $Z=1$, the quasiparticle energies are the HF ones, and a frequency-dependent kernel would add nothing.

Two terms drop out in any basis. The integral $(ia|jb)$ contains an $\alpha\beta$ product and vanishes. In $B$, the term $W_{ib,aj}$ needs $j$ to have the spin of $a$, that is a filled $\beta$ orbital, and there is none; the Tamm-Dancoff approximation (TDA) is therefore no approximation for this reference. What remains is

$$A_{ia,jb}=\delta_{ij}\delta_{ab}(\epsilon_a^\beta-\epsilon_i^\alpha)-W_{ij,ab}.$$

### Relation to the Hamiltonian matrix

Let $g,u$ denote for the moment the two filled canonical $\alpha$ orbitals in any basis, with no symmetry assumed, and set $W=v$. Write $|k\bar a|=a^\dagger_{k\alpha}a^\dagger_{a\beta}|0\rangle$. Anticommuting the operators in $\Phi_i^a=a^\dagger_{a\beta}a_{i\alpha}\Phi_T$ gives $\Phi_g^a=-|u\bar a|$ and $\Phi_u^a=+|g\bar a|$. Opposite spins have no exchange integral, so the electronic Hamiltonian has elements

$$\langle k\bar a|H|l\bar b\rangle=\delta_{kl}h_{ab}+\delta_{ab}h_{kl}+(kl|ab).$$

With $J=(gg|uu)$ and $K=(gu|gu)$, the electronic reference energy is $E_T^{\rm el}=h_{gg}+h_{uu}+J-K$. The Fock matrices are $F^\beta_{pq}=h_{pq}+\sum_k(pq|kk)$ and $F^\alpha_{pq}=F^\beta_{pq}-\sum_k(pk|kq)$, $k=g,u$. In $\epsilon_g^\alpha$ the $k=g$ Coulomb and exchange terms cancel, leaving $\epsilon^\alpha_g=h_{gg}+J-K=E_T^{\rm el}-h_{uu}$. For $i=j=g$,

$$A_{ga,gb}=h_{ab}+(ab|gg)+(ab|uu)-\delta_{ab}\epsilon_g^\alpha-(gg|ab)=h_{ab}+\delta_{ab}h_{uu}+(uu|ab)-\delta_{ab}E_T^{\rm el},$$

which is $\langle u\bar a|H-E_T^{\rm el}|u\bar b\rangle$; the case $i=j=u$ follows by exchanging $g$ and $u$. For $i=g$, $j=u$ the phases give $-\delta_{ab}h_{ug}-(ug|ab)$. In $F^\alpha_{gu}$ Coulomb and exchange cancel for both $k$, since $(gu|gg)=(gg|gu)$ and $(gu|uu)$ appears in both, so $h_{gu}=F^\alpha_{gu}=0$ for canonical orbitals and the element is $-(gu|ab)=A_{ga,ub}$. Thus with $W=v$ and HF energies $A=\langle\Phi_i^a|H-E_T^{\rm el}|\Phi_j^b\rangle$, which is spin-flip configuration interaction singles (SF-CIS).

In the minimal basis the $M_S=0$ space has $2\times2$ determinants and the four flips are these four. $A$ is then the whole FCI matrix shifted by the reference energy, and SF-BSE equals FCI of that basis at every $R$. This is stronger than qualitatively correct dissociation. Parity was not used, so the equality must persist in an axial electric field.

### The four roots

Inversion kills integrals with an odd number of $u$. With $h_g,h_u,J_{gg}=(gg|gg),J_{uu}=(uu|uu)$,

$$\epsilon_g^\alpha=h_g+J-K,\quad\epsilon_u^\alpha=h_u+J-K,\quad\epsilon_g^\beta=h_g+J_{gg}+J,\quad\epsilon_u^\beta=h_u+J+J_{uu}.$$

The flips $g\to\bar g$ and $u\to\bar u$ give the ungerade determinants $-|u\bar g|$ and $|g\bar u|$. Their diagonal elements are $\epsilon_g^\beta-\epsilon_g^\alpha-J_{gg}=K$ and $\epsilon_u^\beta-\epsilon_u^\alpha-J_{uu}=K$, and their coupling is $-(gu|gu)=-K$. The vector $(1,1)/\sqrt2$ has $\Omega_T=0$ and $(1,-1)/\sqrt2$ has $\Omega_B=2K$.

The flips $u\to\bar g$ and $g\to\bar u$ give the gerade determinants $|g\bar g|$ and $-|u\bar u|$, coupled by $-(ug|gu)=-K$, with

$$A_{11}=\epsilon_g^\beta-\epsilon_u^\alpha-J=h_g-h_u+J_{gg}-J+K,\qquad A_{22}=\epsilon_u^\beta-\epsilon_g^\alpha-J=h_u-h_g+J_{uu}-J+K.$$

Elements between the blocks, such as $(ug|gg)$, vanish by parity. Writing $A_{11},A_{22}=m\mp\Delta$,

$$m=\tfrac12(J_{gg}+J_{uu})-J+K,\qquad\Delta=h_u-h_g+\tfrac12(J_{uu}-J_{gg}),$$

the secular equation $(m-\Omega)^2=\Delta^2+K^2$ gives $\Omega_{X,D}=m\mp r$ with $r=\sqrt{\Delta^2+K^2}$. For the lower root with components $(c,s)$ the first row reads $(m-\Delta)c-Ks=(m-r)c$, so $s/c=(r-\Delta)/K$, which is positive because $K$ is the self-repulsion of the density $gu$. Then $X=c|g\bar g|-s|u\bar u|$ and $D=s|g\bar g|+c|u\bar u|$. Using $K^2=(r-\Delta)(r+\Delta)$,

$$w=s^2=\frac{(r-\Delta)^2}{(r-\Delta)^2+K^2}=\frac12\left(1-\frac{\Delta}{r}\right).$$

$D$, the $2\,^1\Sigma_g^+$ state of this basis, has $u^2$ weight $1-w$. It is doubly excited with respect to $g^2$, yet one flip away from $\Phi_T$, as is $g^2$ itself. The energy of $|g\bar g|$ is the restricted HF (RHF) energy, so the RHF error relative to FCI is $A_{11}-\Omega_X=r-\Delta$.

For the spin, take $\psi=\sum C_{pq}|p\bar q|$, normalized, in one orthonormal basis. At $M_S=0$, $\langle S^2\rangle=\|S_+\psi\|^2$, and $S_+\psi=\sum_{p<q}(C_{pq}-C_{qp})a^\dagger_{p\alpha}a^\dagger_{q\alpha}|0\rangle$, so

$$\langle S^2\rangle=\tfrac12\sum_{pq}(C_{pq}-C_{qp})^2=1-\sum_{pq}C_{pq}C_{qp}.$$

$T=(|g\bar u|-|u\bar g|)/\sqrt2$ has antisymmetric $C$ and $\langle S^2\rangle=2$; it is $S_-\Phi_T/\sqrt2$. $X$, $D$ and $B\propto|g\bar u|+|u\bar g|$ have symmetric $C$ and are singlets.

### Dissociation

Define orthonormal site orbitals $a,b=(g\pm u)/\sqrt2$, which tend to $A,B$ as $S\to0$, and $U'=(aa|aa)$, $V=(aa|bb)$, $K_{ab}=(ab|ab)$. With $P=(aa+bb)/2$ the densities are $gg=P+ab$, $uu=P-ab$, $gu=(aa-bb)/2$. Since $(P|P)=(U'+V)/2$ and, by inversion, $(P|ab)=(aa|ab)$,

$$K=\tfrac12(U'-V),\quad J=(P|P)-K_{ab},\quad J_{gg},J_{uu}=(P|P)\pm2(aa|ab)+K_{ab}.$$

Therefore $m=K+2K_{ab}$, and with $h_u-h_g=-2h_{ab}$, $\Delta=2t$ where $t=-h_{ab}-(aa|ab)$. For $2|t|<K$ the series $\sqrt{K^2+4t^2}=K+2t^2/K-2t^4/K^3+4t^6/K^5-\dots$ converges and

$$\Omega_X=2K_{ab}-\frac{4t^2}{U'-V}+\frac{16t^4}{(U'-V)^3}-\dots$$

The next term is smaller than the last by $2t^2/K^2=8t^2/(U'-V)^2$. Once the two spherical densities no longer overlap, $t,K_{ab}\to0$, $U'\to U$, $V\to1/R$, and $h_{aa}\to E_H-1/R$, with $E_H$ the atomic energy in this basis. Then

$$E_T=2h_{aa}+V-K_{ab}+\tfrac1R\to2E_H,\qquad\Omega_X\to0,\qquad\Omega_B,\Omega_D\to2K=U-\tfrac1R.$$

Also $w\to\tfrac12$, so $X\to(|g\bar g|-|u\bar u|)/\sqrt2=(|a\bar b|+|b\bar a|)/\sqrt2$, two neutral atoms, and $D\to(|a\bar a|+|b\bar b|)/\sqrt2$, the ion pair, for which the label "doubly excited" has lost its meaning. The RHF error tends to $K=(U-1/R)/2$.

### Numbers at $R=1.4$

The integrals are $h_g=-1.252797$, $h_u=-0.475602$, $J_{gg}=0.674594$, $J_{uu}=0.697495$, $J=0.663564$, $K=0.181258$, and the nuclear repulsion is $0.714286$. Then $J-K=0.482306$ and $E_T=-1.728399+0.482306+0.714286=-0.53181$. The orbital energies are $-0.770491$, $0.006704$ ($\alpha$) and $0.085361$, $0.885457$ ($\beta$), so

$$A_{11}=0.085361-0.006704-0.663564=-0.584907,\qquad A_{22}=0.885457+0.770491-0.663564=0.992384.$$

Half their sum and difference are $m=0.203739$ and $\Delta=0.788645$, and $r=\sqrt{0.621961+0.032854}=0.809207$. The roots are $\Omega_X=-0.605468$, $0$, $\Omega_B=0.362516$, $\Omega_D=1.012946$, giving energies $-1.137276$, $-0.531808$, $-0.169292$, $0.481138$, the FCI values to all digits shown. $T$, $B$ and $D$ lie $16.48$, $26.34$ and $44.04$ eV above $X$, and $w=0.0127$, so $D$ is $98.7\%$ $u^2$.

The numerical output lists the curves. The spin-resolved $GW$/BSE code for a high-spin reference that is also used below in 6-31G, and that finds no screening pair here, differs from an independent FCI diagonalization by at most $1.1\times10^{-15}$ Ha over eleven bond lengths; the closed forms, the matrix elements with their signs and, up to $R=6$, the eigenvectors, spins and $w$ were tested as well. In a field of $0.05$ atomic units the deviation is $4\times10^{-16}$ Ha. The $X$ curve has its minimum at $1.389$ bohr with depth $0.2041$ Ha ($5.55$ eV). These are properties of a two-function basis with clamped nuclei and no relativity; the measured depth is roughly $4.7$ eV, and the $44$ eV of $D$ is not a spectroscopic prediction.

## Comparison

### Estimate against solution

The count and the triplet zero are confirmed. For the ionic root, with the atomic $U=0.774606$, the estimate $U-1/R$ and the value $E_B-E_T$ from the curves are:

| $R$ | $U-1/R$ | $\Omega_B$ |
|---|---|---|
| 1.4 | 0.0603 | 0.3625 |
| 3 | 0.4413 | 0.4702 |
| 4 | 0.5246 | 0.5303 |
| 6 | 0.6079 | 0.6080 |
| 10 | 0.6746 | 0.6746 |

The estimate is low by $1\%$ of $\Omega_B$ at $R=4$ and useless at equilibrium, where the point-charge value $1/R$ and the atomic $U$ no longer stand for $V$ and $U'$. At $R=20$, $\Omega_D=0.724606=U-1/R$, $E_X=2E_H=-0.933164$, and RHF is too high by half of $\Omega_D$, $0.362303$ Ha ($9.86$ eV); these limits were tested against separate H and H$^-$ calculations.

For the singlet at $R=5$, $t=0.021181$ gives $4t^2=1.7945\times10^{-3}$ and the estimate $-1.7945\times10^{-3}/0.574606=-3.12\times10^{-3}$, which overshoots the FCI gap $-2.618\times10^{-3}$ by $19\%$ of the latter. The denominator is not at fault, since $U'-V=0.775269-0.199803=0.575466$. The estimate missed the direct exchange $2K_{ab}=4.84\times10^{-4}$, which like $t^2$ is bilinear in the product $ab$ and favours the triplet. With it the second order is $-2.63443\times10^{-3}$; the next term, $1.690\times10^{-5}$, brings it to $-2.61753\times10^{-3}$ against $-2.61771\times10^{-3}$, and the remainder $-1.8\times10^{-7}$ matches the first omitted term, $0.0108\times1.690\times10^{-5}$.

At $R=1.4$ the short-range estimate gives $K^2/2\Delta=0.032854/1.577290=0.02083$ against $r-\Delta=0.02056$, and $K^2/4\Delta^2=0.0132$ against $w=0.0127$, high by $1\%$ and $4\%$ of the exact values. The crossover $\Delta=K$ means $w=(1-1/\sqrt2)/2=0.146$, which lies between $0.037$ at $R=2$ and $0.153$ at $R=3$.

### The closed-shell reference

From $|g\bar g|$, $\epsilon_g=h_g+J_{gg}$ and $\epsilon_u=h_u+2J-K$, with gap $d$. The pairs $g\to u$ of each spin have $V_{IJ}=K$ for all $I,J$. The symmetric combination has $\omega^2=d(d+4K)$ and $M_{gu}^2=2K^2d/\omega$; the antisymmetric one has $M=0$, and $M_{gg}=M_{uu}=0$ by parity. Hence $\Sigma^c_{u,g}=\pm M^2/(d+\omega)$ at the HF energies and

$$d^{GW}=d+\frac{2ZM^2}{d+\omega},\quad Z=\frac1{1+M^2/(d+\omega)^2},\quad W_K=K-\frac{2M^2}{\omega}=\frac{Kd}{d+4K},$$

where $W_K=W_{gu,gu}$, while $W_{gg,uu}=J$ is unscreened. In the TDA the two spin-conserving pairs have diagonal $d^{GW}+K-J$ and coupling $K$, giving a triplet $d^{GW}-J$ and a singlet $d^{GW}+2K-J$. Both are ungerade: $D$ is absent. At $R=1.4$ the triplet is $1.285319-0.663564=0.621755$ and the singlet $0.984271$, each $0.0163$ above FCI. With $x=d+\omega$, $ZM^2/x=xM^2/(x^2+M^2)\le x$, so $d^{GW}\le3d+2\omega$. As $R\to\infty$, $d\to J-K\to1/R$ and $\omega\to0$, so $d^{GW}\to0$ while $J\to U/2$, and the triplet root tends to $-U/2$. At $R=6$ it is already $-0.117824$, where FCI has $+0.000350$.

### The condition for the zero root

In any basis all $\beta$ orbitals are empty, so $\sum_b|b\rangle\langle b|=1$ and $S_-\Phi_T$ has components $x_{jb}=\langle b|j\rangle$. Let $\epsilon^\sigma$ be eigenvalues of one-body operators $F^\sigma$ whose eigenfunctions are the orbitals. Summing over $b$ by completeness,

$$(Ax)_{ia}=\langle a|F^\beta-F^\alpha|i\rangle-\sum_jW_{ij,aj}.$$

This vanishes if $F^\beta-F^\alpha$ is the exchange operator built with the same static $W$ as the kernel. HF with $W=v$ satisfies this, so SF-CIS has a zero root in any basis. A mismatch removes it. Inserting the closed-shell $W_K$ into the flip kernel changes the couplings to $-W_K$, while the $K$ on the diagonal, which came from $\epsilon^\alpha$, stays. The roots become $K\mp W_K$ and $m\mp\sqrt{\Delta^2+W_K^2}$. At $R=1.4$ the triplet moves to $0.181258-0.114667=0.066591$, and at $R=6$ the lowest root is $+0.261247$, so dissociation is lost.

### A larger basis

In 6-31G there are four orbitals per spin, hence $2\times2=4$ screening pairs, the lowest mode lying at $1.387$ for $R=3$, and $8$ flips out of $16$ determinants. Both grounds of the equality with FCI fail. $W^c(0)$ and $\Sigma^c$ were tested against direct inversion of the Dyson equation and quadrature in $\nu$, and the SF-CIS matrix against the projected FCI Hamiltonian. At $R=3$, with FCI measured from the HF $E_T$:

| state | SF-CIS | SF-BSE | FCI | $\langle S^2\rangle_{\rm BSE}$ |
|---|---|---|---|---|
| $X$ | −0.0756 | −0.0709 | −0.0790 | 0.0037 |
| $T$ | 0.0000 | 0.0088 | −0.0000 | 1.9992 |
| $B$ | 0.3204 | 0.2975 | 0.2958 | 0.0287 |
| $D$ | 0.4148 | 0.3967 | 0.3927 | 0.0277 |

All four states are still found, with squared overlaps on FCI of at least $0.978$, and the FCI state $D$ has $u^2$ weight $0.86$. Spin is no longer pure, because $|g\bar p|$ with $p$ a higher orbital is in the space while its partner $|p\bar g|$ is not, so $C$ need not be symmetric or antisymmetric. SF-CIS, a projection of $H$, is an upper bound for $X$; SF-BSE carries no such bound from this derivation.

The triplet root of SF-BSE is $0.0088$, since diagonal, frequency-dependent $G_0W_0$ corrections do not form the operator required above; how the residual divides among these causes was not determined. A single H atom shows the same defect. Its lowest flip must cost nothing, and does so in SF-CIS, but SF-BSE gives $0.008737$ Ha ($0.238$ eV); the polarizable electron there is the one being flipped. At $R=16$ the two lowest molecular roots both equal this atomic value, as flips on either of two independent atoms should, and $E_X=-0.996466+0.008737=-0.987729$ against the FCI value $2E_H=-0.996466$. Singlet and triplet become degenerate and the limit is atomic, but it is displaced.

For total energies of $X$ this makes SF-BSE worse than SF-CIS at $R=3$, with errors $0.0081$ and $0.0034$ relative to FCI. For differences the order reverses. Above $X$, SF-BSE places $T,B,D$ at $2.17$, $10.02$, $12.72$ eV, FCI at $2.15$, $10.20$, $12.84$ eV and SF-CIS at $2.06$, $10.78$, $13.34$ eV. Measured from each method's own limit, $X$ at $R=3$ is bound by $0.965676+0.070893-0.987729=0.0488$ in SF-BSE, $1.044709-0.996466=0.0482$ in FCI and $0.965676+0.075644-0.996466=0.0449$ in SF-CIS. The triplet offset changes little between $R=3$ ($0.008839$) and $R=16$ ($0.008737$), which suggests a nearly uniform shift of the neutral states that cancels in differences; this reading is a conjecture resting on two geometries in one basis of $s$ functions.

## What the check program prints

Values printed by the check:

```
H2 STO-3G, R = 1.4 bohr (energies in Ha unless marked)
S = 0.659318  V_nn = 0.714286  1 Ha = 27.2114 eV
h_g = -1.252797  h_u = -0.475602
J_gg = 0.674594  J_uu = 0.697495  J = 0.663564  K = 0.181258
eps g_a, u_a, g_b, u_b = -0.770491  0.006704  0.085361  0.885457
RPA modes = 0  E_T = -0.531808
A11 = -0.584907  A22 = 0.992384  coupling size = 0.181258
m = 0.203739  Delta = 0.788645  sqrt = 0.809207  w = 0.012705
X: Omega -0.605468 E -1.137276 FCI -1.137276 S2 0.000 above X 0.000 eV
T: Omega 0.000000 E -0.531808 FCI -0.531808 S2 2.000 above X 16.476 eV
B: Omega 0.362516 E -0.169292 FCI -0.169292 S2 0.000 above X 26.340 eV
D: Omega 1.012946 E 0.481138 FCI 0.481138 S2 0.000 above X 44.039 eV
R/bohr  E_X  E_T  E_B  E_D  E_RHF (Ha)  w
 1.0 -1.078970 -0.150261 0.190222 1.168500 -1.065999 0.0058
 1.4 -1.137276 -0.531808 -0.169292 0.481138 -1.116714 0.0127
 2.0 -1.088496 -0.774967 -0.373922 -0.026695 -1.049171 0.0370
 3.0 -0.985157 -0.900675 -0.430440 -0.331819 -0.885275 0.1529
 4.0 -0.943778 -0.927332 -0.397076 -0.376329 -0.761082 0.3220
 6.0 -0.933402 -0.933052 -0.325013 -0.324509 -0.645077 0.4735
10.0 -0.933164 -0.933164 -0.258558 -0.258558 -0.595971 0.4998
max |SF-BSE - FCI|, 11 bond lengths = 1.1e-15 Ha
axial field 0.05 au, R = 1.4: max |SF-BSE - FCI| = 4.4e-16 Ha
E_H = -0.466582  2E_H = -0.933164  E(H-) = -0.158558  atomic U = 0.774606
R_e = 1.3887 bohr  D_e = 0.204142 Ha = 5.555 eV
R = 20: E_X = -0.933164  Omega_D = 0.724606  U-1/R = 0.724606
R = 20: RHF error = 0.362303 Ha = 9.859 eV  w = 0.5000
R = 5: U = 0.775269  V = 0.199803  t = 0.021181  K_ab = 2.419e-04
R = 5: 2nd order -2.63443e-03  4th term 1.690e-05  FCI E_X-E_T -2.61771e-03
RHF ref R = 1.4: d 1.248471 w_RPA 1.569669 Z 0.9935 d_GW 1.285319 W_K 0.114667
  TDA-BSE T 0.621755 B 0.984271; FCI T 0.605468 B 0.967984
  SF roots with borrowed W: -0.593199 0.066591 0.295925 1.000677
RHF ref R = 6.0: d 0.182661 w_RPA 0.505465 Z 0.8764 d_GW 0.352812 W_K 0.039702
  TDA-BSE T -0.117824 B 0.490215; FCI T 0.000350 B 0.608389
  SF roots with borrowed W: 0.261247 0.264318 0.343721 0.346947
6-31G R = 3: RPA modes 4 lowest 1.387023 min Z 0.902
E_T(HF) = -0.965676  E_T(FCI) = -0.965679  E_X(FCI) = -1.044709
FCI 1u^2 weight in D = 0.8600
X: Omega CIS -0.075644 BSE -0.070893 FCI-E_T(HF) -0.079034 S2 0.0024 0.0037 ovl2 0.998 0.997
T: Omega CIS 0.000000 BSE 0.008839 FCI-E_T(HF) -0.000004 S2 2.0000 1.9992 ovl2 1.000 0.999
B: Omega CIS 0.320409 BSE 0.297488 FCI-E_T(HF) 0.295805 S2 0.0274 0.0287 ovl2 0.979 0.979
D: Omega CIS 0.414766 BSE 0.396740 FCI-E_T(HF) 0.392723 S2 0.0289 0.0277 ovl2 0.978 0.978
T above X (eV): CIS 2.058 BSE 2.170 FCI 2.151
B above X (eV): CIS 10.777 BSE 10.024 FCI 10.200
D above X (eV): CIS 13.345 BSE 12.725 FCI 12.837
6-31G H atom: E = -0.498233  SF-BSE root = 0.008737 Ha = 0.2377 eV  min Z 0.921
6-31G R = 16: SF-BSE roots 0.008737 0.008737  max |SF-CIS| 4.0e-16
6-31G R = 16: E_X SF-BSE -0.987729  FCI -0.996466  2E_H -0.996466
checks complete
```
